# Why Gamma-only metal supercells with a partly filled shell distort: test program

```python
# Result under test: a periodic metal cell sampled at Gamma only, with a partly
# filled degenerate shell, has an energy linear in a symmetry-breaking distortion.
# Half-filled ring of n sites, displacements x_j = (-1)^j u:
#   E(u) - E(0) = -8 ALPHA |u| + n k_n u^2 / 2   for n = 4m and small n*u,
#   k_n = 4 K - 16 ALPHA^2 / (n T) * sum_{|k|<pi/2} sin(k)^2 / cos(k).
# T: hopping (eV); ALPHA: change of hopping per stretch (eV/angstrom);
# K: spring constant of a bond (eV/angstrom^2); u: amplitude (angstrom).
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

T, ALPHA, K = 1.2, 1.5, 20.0
HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10


def stagger(n):
    return (-1.0) ** np.arange(n)


def ring_matrix(x, twist=0.0):
    n = len(x)
    hop = -(T - ALPHA * (np.roll(x, -1) - x)).astype(complex)
    hop[-1] *= np.exp(1j * twist)
    h = np.zeros((n, n), complex)
    h[np.arange(n), (np.arange(n) + 1) % n] = hop
    return h + h.conj().T


def elastic(x):
    return 0.5 * K * np.sum((np.roll(x, -1) - x) ** 2)


def ring_energy(x, twist=0.0, flipped=0):
    """Integer occupations; 'flipped' electrons moved from spin down to up."""
    e = np.linalg.eigvalsh(ring_matrix(x, twist))
    half = len(x) // 2
    return e[:half + flipped].sum() + e[:half - flipped].sum() + elastic(x)


def initial_slope(f, h=1e-4):
    """One-sided derivative at zero, with the quadratic term eliminated."""
    return (4 * f(h / 2) - f(h) - 3 * f(0.0)) / h


def stiffness(n):
    k = np.array([2 * np.pi * j / n for j in range(-n, n + 1) if 4 * abs(j) < n])
    return 4 * K - 16 * ALPHA**2 / (n * T) * np.sum(np.sin(k)**2 / np.cos(k))


print(f"hopping t = {T} eV, alpha = {ALPHA} eV/A, K = {K} eV/A^2")

# Band energies of the alternating ring against diagonalization
n, u_test = 16, 0.03
k = 2 * np.pi * np.arange(n // 2) / n
band = 2 * np.sqrt((T * np.cos(k))**2 + (2 * ALPHA * u_test * np.sin(k))**2)
levels = np.linalg.eigvalsh(ring_matrix(u_test * stagger(n)))
assert np.allclose(np.sort(np.r_[band, -band]), levels, atol=1e-10)

# Distortion operator inside the degenerate shell of the undistorted ring
e0, c0 = np.linalg.eigh(ring_matrix(np.zeros(n)))
shell = c0[:, np.abs(e0) < 1e-9]
assert shell.shape[1] == 2
v = ring_matrix(stagger(n)) - ring_matrix(np.zeros(n))
split = np.linalg.eigvalsh(shell.conj().T @ v @ shell)
assert np.allclose(split, [-4 * ALPHA, 4 * ALPHA], atol=1e-9)
print(f"N=16: shell level slopes = {split[0]:.3f}, {split[1]:.3f} eV/A")
print(f"N=16: next level above the shell = {e0[n // 2 + 1]:.4f} eV")

# Linear energy, equilibrium distortion and gain for rings with 4m sites
print("Rings with N = 4m, minimum found by diagonalization:")
found = {}
for n in (8, 16, 32, 64, 128):
    s = stagger(n)
    for sign in (1, -1):
        slope = initial_slope(lambda u: ring_energy(sign * u * s))
        assert abs(slope + 8 * ALPHA) < 1e-4
    best = minimize_scalar(lambda u: ring_energy(u * s), bounds=(1e-6, 0.08),
                           method="bounded", options={"xatol": 1e-10})
    gain = ring_energy(0 * s) - best.fun
    kn = stiffness(n)
    u_formula, gain_formula = 8 * ALPHA / (n * kn), 32 * ALPHA**2 / (n * kn)
    assert abs(best.x / u_formula - 1) < 0.01
    assert abs(gain / gain_formula - 1) < 0.01
    found[n] = (best.x, gain, best.fun)
    print(f" N={n}: slope {slope:.4f} eV/A, force per atom {-slope / n:.5f} eV/A")
    print(f"   k_N {kn:.3f} eV/A^2, u0 {best.x:.6f} A (formula {u_formula:.6f} A)")
    print(f"   total gain {gain:.6f} eV (formula {gain_formula:.6f} eV)")
print(f"N=16 main results: u0 = {found[16][0] / BOHR:.6f} bohr, "
      f"gain = {found[16][1] / HARTREE:.6f} hartree")

# Controls: closed shell, shifted sampling, parallel spins, uncoupled mode
s16, s18 = stagger(16), stagger(18)
closed = initial_slope(lambda u: ring_energy(u * s18))
shift16 = initial_slope(lambda u: ring_energy(u * s16, np.pi))
shift18 = initial_slope(lambda u: ring_energy(u * s18, np.pi))
parallel = initial_slope(lambda u: ring_energy(u * s16, flipped=1))
wave = np.cos(2 * np.pi * 3 * np.arange(16) / 16)
uncoupled = initial_slope(lambda u: ring_energy(u * wave))
assert max(map(abs, (closed, shift16, parallel, uncoupled))) < 1e-4
assert abs(shift18 + 8 * ALPHA) < 1e-4
h = 1e-3
curv18 = 2 * (ring_energy(h * s18) - ring_energy(0 * s18)) / (18 * h**2)
assert curv18 > 0 and abs(curv18 / stiffness(18) - 1) < 1e-3
print(f"Slope, N=18 closed shell: {abs(closed):.4f} eV/A")
print(f"Slope, N=16 half-step shifted k: {abs(shift16):.4f} eV/A")
print(f"Slope, N=18 half-step shifted k: {shift18:.4f} eV/A")
print(f"Slope, N=16 parallel shell spins: {abs(parallel):.4f} eV/A")
print(f"Slope, N=16 wave with 3 periods: {abs(uncoupled):.4f} eV/A")
print(f"N=18 stiffness per atom = {curv18:.3f} eV/A^2")

# Four k-points on an 8-site cell, filled to a common Fermi level
s8 = stagger(8)


def mesh_energy(u):
    e = np.concatenate([np.linalg.eigvalsh(ring_matrix(u * s8, 2 * np.pi * p / 4))
                        for p in range(4)])
    return 2 * np.sort(e)[:16].sum() / 4 + elastic(u * s8)


assert abs(mesh_energy(0.02) / 8 - ring_energy(0.02 * stagger(32)) / 32) < 1e-10
mesh_force = -initial_slope(mesh_energy) / 8
assert abs(mesh_force - 8 * ALPHA / 32) < 1e-5
print(f"N=8 with 4 k-points: force per atom = {mesh_force:.5f} eV/A")

# Unrestricted relaxation from small random displacements
rng = np.random.default_rng(7)
x = 1e-3 * rng.standard_normal(16)
x -= x.mean()
print(f"Relaxation start: largest displacement = {np.max(np.abs(x)):.5f} A")
for _ in range(1200):
    c = np.linalg.eigh(ring_matrix(x))[1][:, :8]
    bond_order = 4 * np.real(np.sum(c.conj() * np.roll(c, -1, axis=0), axis=1))
    tension = ALPHA * bond_order + K * (np.roll(x, -1) - x)
    x = x - 0.01 * (np.roll(tension, 1) - tension)
amplitude = np.mean(x * s16)
rest = np.max(np.abs(x - x.mean() - amplitude * s16))
assert rest < 1e-5 and abs(abs(amplitude) - found[16][0]) < 1e-5
assert abs(ring_energy(x) - found[16][2]) < 1e-7
print(f"Relaxation end: alternating amplitude = {abs(amplitude):.6f} A")

# Sampling error of the undistorted ring relative to the infinite chain
chain = quad(lambda q: -4 * T * np.cos(q) / (2 * np.pi), -np.pi / 2, np.pi / 2)[0]
excess = ring_energy(np.zeros(16)) - 16 * chain
assert abs(excess / (4 * np.pi * T / (3 * 16)) - 1) < 0.01
print(f"N=16 undistorted: energy above infinite chain = {excess:.5f} eV")
print(f"N=16: ratio of distortion gain to this energy = {found[16][1] / excess:.3f}")


# Fermi smearing; the chemical potential is zero by particle-hole symmetry
def free_energy(u, kt):
    e = np.linalg.eigvalsh(ring_matrix(u * s16))
    return -2 * kt * np.logaddexp(0, -e / kt).sum() + elastic(u * s16)


kt_formula = 16 * ALPHA**2 / (16 * stiffness(16))
kt_critical = brentq(lambda kt: free_energy(1e-4, kt) - free_energy(0.0, kt),
                     0.3 * kt_formula, 3 * kt_formula)
assert abs(kt_critical / kt_formula - 1) < 0.01
print(f"N=16 critical smearing kT = {kt_critical:.5f} eV "
      f"(formula {kt_formula:.5f} eV)")


# Infinite chain: stationarity by quadrature, d = 2 ALPHA u / T
def softening(d):
    f = lambda y: np.cos(y)**2 / np.sqrt(np.sin(y)**2 + (d * np.cos(y))**2)
    return 4 * T / np.pi * quad(f, 0, np.pi / 2, points=[d, 30 * d], limit=300)[0]


d_inf = np.exp(brentq(lambda z: softening(np.exp(z)) - K * T**2 / ALPHA**2, -12, -3))
d_formula = 4 * np.exp(-1 - np.pi * K * T / (4 * ALPHA**2))
assert abs(d_inf / d_formula - 1) < 1e-3
print(f"Infinite chain: 2 alpha u/t = {d_inf:.4e} (formula {d_formula:.4e})")
print(f"Infinite chain: u = {d_inf * T / (2 * ALPHA):.4e} A")

# Simple-cubic cell of 4x4x4 atoms with random displacements
L = 4
sites = np.array(list(np.ndindex(L, L, L)))
moves = rng.standard_normal((L**3, 3))


def cubic_matrix(scale):
    m = np.zeros((L**3, L**3))
    for a, site in enumerate(sites):
        for axis in range(3):
            b = np.ravel_multi_index((site + np.eye(3, dtype=int)[axis]) % L,
                                     (L, L, L))
            stretch = scale * (moves[b, axis] - moves[a, axis])
            m[a, b] = m[b, a] = -(T - ALPHA * stretch)
    return m


def cubic_energy(scale, pairs):
    return 2 * np.linalg.eigvalsh(cubic_matrix(scale))[:pairs].sum()


e3, c3 = np.linalg.eigh(cubic_matrix(0.0))
members = np.abs(e3 - e3[9]) < 1e-8
below, size = int(np.sum(e3 < e3[9] - 1e-8)), int(members.sum())
assert below < 10 < below + size
v3 = c3[:, members].T @ (cubic_matrix(1.0) - cubic_matrix(0.0)) @ c3[:, members]
assert abs(np.trace(v3)) < 1e-9
w3 = np.linalg.eigvalsh(v3)
print(f"Cubic 64 atoms: {below} filled orbitals below a {size}-fold shell")
for sign in (1, -1):
    slope3 = initial_slope(lambda q: cubic_energy(sign * q, 10), 1e-5)
    predicted = 2 * np.sort(sign * w3)[:10 - below].sum()
    assert slope3 < 0 and abs(slope3 - predicted) < 1e-3
    print(f" 20 electrons, direction {sign:+d}: slope = {slope3:.3f} eV/A")
closed3 = initial_slope(lambda q: cubic_energy(q, below), 1e-5)
assert abs(closed3) < 1e-3
print(f" {2 * below} electrons, closed shell: slope = {abs(closed3):.3f} eV/A")

print("success")
```

Printed output:

```
hopping t = 1.2 eV, alpha = 1.5 eV/A, K = 20.0 eV/A^2
N=16: shell level slopes = -6.000, 6.000 eV/A
N=16: next level above the shell = 0.9184 eV
Rings with N = 4m, minimum found by diagonalization:
 N=8: slope -12.0000 eV/A, force per atom 1.50000 eV/A
   k_N 74.697 eV/A^2, u0 0.020079 A (formula 0.020081 A)
   total gain 0.120482 eV (formula 0.120487 eV)
 N=16: slope -12.0000 eV/A, force per atom 0.75000 eV/A
   k_N 68.390 eV/A^2, u0 0.010963 A (formula 0.010967 A)
   total gain 0.065790 eV (formula 0.065799 eV)
 N=32: slope -12.0000 eV/A, force per atom 0.37500 eV/A
   k_N 61.848 eV/A^2, u0 0.006060 A (formula 0.006063 A)
   total gain 0.036371 eV (formula 0.036380 eV)
 N=64: slope -12.0000 eV/A, force per atom 0.18750 eV/A
   k_N 55.248 eV/A^2, u0 0.003391 A (formula 0.003394 A)
   total gain 0.020355 eV (formula 0.020363 eV)
 N=128: slope -12.0000 eV/A, force per atom 0.09375 eV/A
   k_N 48.634 eV/A^2, u0 0.001926 A (formula 0.001928 A)
   total gain 0.011560 eV (formula 0.011566 eV)
N=16 main results: u0 = 0.020718 bohr, gain = 0.002418 hartree
Slope, N=18 closed shell: 0.0000 eV/A
Slope, N=16 half-step shifted k: 0.0000 eV/A
Slope, N=18 half-step shifted k: -12.0000 eV/A
Slope, N=16 parallel shell spins: 0.0000 eV/A
Slope, N=16 wave with 3 periods: 0.0000 eV/A
N=18 stiffness per atom = 54.171 eV/A^2
N=8 with 4 k-points: force per atom = 0.37500 eV/A
Relaxation start: largest displacement = 0.00142 A
Relaxation end: alternating amplitude = 0.010963 A
N=16 undistorted: energy above infinite chain = 0.31497 eV
N=16: ratio of distortion gain to this energy = 0.209
N=16 critical smearing kT = 0.03290 eV (formula 0.03290 eV)
Infinite chain: 2 alpha u/t = 3.3840e-04 (formula 3.3840e-04)
Infinite chain: u = 1.3536e-04 A
Cubic 64 atoms: 7 filled orbitals below a 15-fold shell
 20 electrons, direction +1: slope = -17.501 eV/A
 20 electrons, direction -1: slope = -16.600 eV/A
 14 electrons, closed shell: slope = 0.000 eV/A
success
```
